# Three zero-field transitions of BaTiO3 from an eighth-order Landau energy: a numerical check

```python
"""
Result under test: the Li-Cross-Chen eighth-order Landau energy of stress-free
BaTiO3 has three zero-field first-order transitions on cooling:
cubic C -> tetragonal T -> orthorhombic O -> rhombohedral R.
Energy density: G = alpha0*(T-T0)*s + sum_j coefficient_j*invariant_j(P),
where P is polarization (C/m^2), s = |P|^2, and T is temperature (K).
Along a symmetry direction G = a*s + b*s^2 + c*s^3 + d*s^4.
Transitions from these radial polynomials are compared with a convex hull
built from the full energy over all directions, without assuming the phases.
"""
import itertools
import numpy as np
from scipy.constants import zero_Celsius
from scipy.optimize import brentq, minimize_scalar

alpha0 = 4.124e5
T0 = 115.0 + zero_Celsius
names = ["11", "12", "111", "112", "123", "1111", "1112", "1122", "1123"]
coefficients = np.array([-2.097e8, 7.974e8, 1.294e9, -1.950e9, -2.500e9,
                         3.863e10, 2.529e10, 1.637e10, 1.367e10])
units = ["J m^5/C^4"] * 2 + ["J m^9/C^6"] * 3 + ["J m^13/C^8"] * 4
directions = {"C": np.zeros(3),
              "T": np.array([0.0, 0.0, 1.0]),
              "O": np.array([0.0, 1.0, 1.0]) / np.sqrt(2),
              "R": np.ones(3) / np.sqrt(3)}


def invariants(x, y, z):
    """Invariants from squared polarization components x, y, z."""
    return np.array([
        x**2 + y**2 + z**2,
        x*y + y*z + z*x,
        x**3 + y**3 + z**3,
        x**2*(y+z) + y**2*(z+x) + z**2*(x+y),
        x*y*z,
        x**4 + y**4 + z**4,
        x**3*(y+z) + y**3*(z+x) + z**3*(x+y),
        x**2*y**2 + y**2*z**2 + z**2*x**2,
        x*y*z*(x+y+z)])


def full_energy(P, temperature):
    squares = np.asarray(P)**2
    return (alpha0*(temperature-T0)*squares.sum()
            + coefficients @ invariants(*squares))


def radial(phase, values):
    a11, a12, a111, a112, a123, a1111, a1112, a1122, a1123 = values
    if phase == "T":
        return a11, a111, a1111
    if phase == "O":
        return ((2*a11+a12)/4, (a111+a112)/4,
                (2*a1111+2*a1112+a1122)/16)
    return ((a11+a12)/3, (3*a111+6*a112+a123)/27,
            (a1111+2*a1112+a1122+a1123)/27)


def polar_minimum(phase, temperature, values):
    b, c, d = radial(phase, values)
    a = alpha0*(temperature-T0)
    roots = np.roots([4*d, 3*c, 2*b, a])
    real_roots = roots[np.abs(roots.imag) < 1e-9].real
    s = real_roots.max()
    return s, a*s + b*s**2 + c*s**3 + d*s**4


def solve_transitions(values):
    b, c, d = radial("T", values)
    s_ct = (-c + np.sqrt(c*c-3*b*d))/(3*d)
    t_ct = T0 - (b*s_ct+c*s_ct**2+d*s_ct**3)/alpha0
    result = [("C", "T", t_ct, 0.0, s_ct)]
    for high, low, left, right in [("T", "O", 250, 380),
                                   ("O", "R", 150, 260)]:
        def difference(t):
            return (polar_minimum(high, t, values)[1]
                    - polar_minimum(low, t, values)[1])
        t = brentq(difference, left, right, xtol=1e-10)
        result.append((high, low, t, polar_minimum(high, t, values)[0],
                       polar_minimum(low, t, values)[0]))
    return result


transitions = solve_transitions(coefficients)

# The radial reduction must agree with the energy of the full vector.
for phase in "TOR":
    b, c, d = radial(phase, coefficients)
    for s in (0.023, 0.11, 0.19):
        full = full_energy(np.sqrt(s)*directions[phase], T0)
        assert np.isclose(full, b*s**2+c*s**3+d*s**4, rtol=1e-11)

# Without eighth-order terms the energy falls without limit along O and R.
truncated = coefficients.copy()
truncated[5:] = 0
for phase in "OR":
    far_energies = [truncated @ invariants(*(s*directions[phase]**2))
                    for s in (10.0, 100.0)]
    assert far_energies[1] < far_energies[0] < 0

# Search all directions once; the convex hull then contains every temperature.
s_grid = np.linspace(0, 0.25, 1001)
step = s_grid[1]
divisions = 60
weights = np.array([(k, j, divisions-j-k)
                    for k in range(divisions+1)
                    for j in range(k, divisions+1)
                    if divisions-j-k >= j]) / divisions
squares = weights[:, :, None]*s_grid
landscape = np.tensordot(coefficients,
                         invariants(squares[:, 0], squares[:, 1],
                                    squares[:, 2]), axes=1)
best_direction = landscape.argmin(axis=0)
lowest = landscape.min(axis=0)
hull = []
for i in range(len(s_grid)):
    while len(hull) > 1:
        j, k = hull[-2:]
        old_slope = (lowest[k]-lowest[j])/(s_grid[k]-s_grid[j])
        new_slope = (lowest[i]-lowest[k])/(s_grid[i]-s_grid[k])
        if new_slope > old_slope:
            break
        hull.pop()
    hull.append(i)
gaps = [(i, j) for i, j in zip(hull[:-1], hull[1:]) if j-i > 5]
assert len(gaps) == 3
hull_temperatures = []
for (i, j), (high, low, t, s_high, s_low) in zip(gaps, transitions):
    slope = (lowest[j]-lowest[i])/(s_grid[j]-s_grid[i])
    hull_t = T0-slope/alpha0
    hull_temperatures.append(hull_t)
    assert abs(hull_t-t) < 0.02  # finite spacing of the magnitude grid
    assert abs(s_grid[i]-s_high) <= step
    assert abs(s_grid[j]-s_low) <= step
    assert s_low > s_high
for number, phase in enumerate("TOR"):
    start = gaps[number][1]
    end = gaps[number+1][0] if number < 2 else len(s_grid)-1
    for i in hull:
        if start <= i <= end:
            assert np.allclose(weights[best_direction[i]],
                               directions[phase]**2, atol=1e-12)
last_slope = (lowest[hull[-1]]-lowest[hull[-2]])/(
    s_grid[hull[-1]]-s_grid[hull[-2]])
assert T0-last_slope/alpha0 < 0  # the search reaches absolute zero


def gradient_and_hessian(P, temperature):
    h = 1e-4
    shifts = np.eye(3)*h
    gradient = np.array([(full_energy(P+v, temperature)
                          - full_energy(P-v, temperature))/(2*h)
                         for v in shifts])
    hessian = np.array([[
        (full_energy(P+u+v, temperature)-full_energy(P+u-v, temperature)
         - full_energy(P-u+v, temperature)+full_energy(P-u-v, temperature))
        / (4*h*h) for v in shifts] for u in shifts])
    return gradient, hessian


def numerical_entropy(phase, s, temperature):
    if phase == "C":
        return 0.0
    dt = 0.05

    def minimum(t):
        return minimize_scalar(
            lambda q: full_energy(np.sqrt(q)*directions[phase], t),
            bounds=(s-0.005, s+0.005), method="bounded",
            options={"xatol": 1e-10}).fun
    return -(minimum(temperature+dt)-minimum(temperature-dt))/(2*dt)


def variants(P):
    return {tuple(np.array(order)*np.array(signs))
            for order in itertools.permutations(P)
            for signs in itertools.product((-1, 1), repeat=3)}


# Coefficient derivatives are compared with transitions that are solved again.
sensitivities = []
for high, low, t, s_high, s_low in transitions:
    change = (invariants(*(s_low*directions[low]**2))
              - invariants(*(s_high*directions[high]**2)))
    sensitivities.append(-change/(alpha0*(s_low-s_high)))
for j in range(len(coefficients)):
    delta = 5e-4*abs(coefficients[j])
    plus, minus = coefficients.copy(), coefficients.copy()
    plus[j] += delta
    minus[j] -= delta
    upper, lower = solve_transitions(plus), solve_transitions(minus)
    for n in range(3):
        actual = (upper[n][2]-lower[n][2])/2
        assert np.isclose(actual, sensitivities[n][j]*delta,
                          rtol=1e-3, atol=1e-5)

print(f"alpha0 = {alpha0:.4g} J m/(C^2 K)")
print(f"T0 = {T0:.2f} K")
for name, value, unit in zip(names, coefficients, units):
    print(f"alpha{name} = {value:.4g} {unit}")
for phase in "TOR":
    b, c, d = radial(phase, coefficients)
    print(f"{phase}: b = {b:.5g} J m^5/C^4")
    print(f"{phase}: c = {c:.5g} J m^9/C^6, d = {d:.5g} J m^13/C^8")

half_digit = 0.5*10**(np.floor(np.log10(np.abs(coefficients)))-3)
half_digit_alpha0 = 0.5*10**(np.floor(np.log10(alpha0))-3)
for n, (high, low, t, s_high, s_low) in enumerate(transitions):
    p_high, p_low = np.sqrt(s_high), np.sqrt(s_low)
    before, after = p_high*directions[high], p_low*directions[low]
    stiffness = []
    for P in (before, after):
        gradient, hessian = gradient_and_hessian(P, t)
        assert np.max(np.abs(gradient)) < 1e3  # V/m; terms exceed 1e6 V/m
        stiffness.append(np.linalg.eigvalsh(hessian)[0])
        assert stiffness[-1] > 0
    energies = full_energy(before, t), full_energy(after, t)
    assert abs(energies[0]-energies[1]) < 0.01
    latent = t*alpha0*(s_low-s_high)
    numerical_latent = t*(numerical_entropy(high, s_high, t)
                          - numerical_entropy(low, s_low, t))
    assert np.isclose(latent, numerical_latent, rtol=1e-4)
    vector_jump = np.linalg.norm(after-before)
    shortest = min(np.linalg.norm(np.array(v)-before) for v in variants(after))
    assert np.isclose(vector_jump, shortest, rtol=1e-12)
    if high != "C":
        assert after[2] < before[2]
    rounding = (np.abs(sensitivities[n]) @ half_digit
                + abs(t-T0)*half_digit_alpha0/alpha0)
    label = high+"-"+low
    print(f"{label}: T = {t:.3f} K = {t-zero_Celsius:.3f} deg C")
    print(f"{label}: T from hull = {hull_temperatures[n]:.3f} K")
    print(f"{label}: |P| = {p_high:.5f} -> {p_low:.5f} C/m^2")
    print(f"{label}: jump of |P| = {p_low-p_high:.5f} C/m^2"
          f" = {100*(p_low-p_high):.3f} uC/cm^2")
    print(f"{label}: P_z = {before[2]:.5f} -> {after[2]:.5f} C/m^2")
    print(f"{label}: shortest vector jump = {vector_jump:.5f} C/m^2")
    print(f"{label}: s = {s_high:.6f} -> {s_low:.6f} C^2/m^4")
    print(f"{label}: a = {alpha0*(t-T0):.5g} J m/C^2")
    print(f"{label}: equal energy G = {energies[1]:.2f} J/m^3")
    print(f"{label}: latent heat = {latent:.4g} J/m^3")
    print(f"{label}: least stiffness = {stiffness[0]:.3g},"
          f" {stiffness[1]:.3g} J m/C^2")
    print(f"{label}: coefficient rounding bound = {rounding:.3f} K")

print("finished without a failed check")
```

Output:

```
alpha0 = 4.124e+05 J m/(C^2 K)
T0 = 388.15 K
alpha11 = -2.097e+08 J m^5/C^4
alpha12 = 7.974e+08 J m^5/C^4
alpha111 = 1.294e+09 J m^9/C^6
alpha112 = -1.95e+09 J m^9/C^6
alpha123 = -2.5e+09 J m^9/C^6
alpha1111 = 3.863e+10 J m^13/C^8
alpha1112 = 2.529e+10 J m^13/C^8
alpha1122 = 1.637e+10 J m^13/C^8
alpha1123 = 1.367e+10 J m^13/C^8
T: b = -2.097e+08 J m^5/C^4
T: c = 1.294e+09 J m^9/C^6, d = 3.863e+10 J m^13/C^8
O: b = 9.45e+07 J m^5/C^4
O: c = -1.64e+08 J m^9/C^6, d = 9.0131e+09 J m^13/C^8
R: b = 1.959e+08 J m^5/C^4
R: c = -3.8215e+08 J m^9/C^6, d = 4.4167e+09 J m^13/C^8
C-T: T = 398.147 K = 124.997 deg C
C-T: T from hull = 398.147 K
C-T: |P| = 0.00000 -> 0.18114 C/m^2
C-T: jump of |P| = 0.18114 C/m^2 = 18.114 uC/cm^2
C-T: P_z = 0.00000 -> 0.18114 C/m^2
C-T: shortest vector jump = 0.18114 C/m^2
C-T: s = 0.000000 -> 0.032813 C^2/m^4
C-T: a = 4.1229e+06 J m/C^2
C-T: equal energy G = -0.00 J/m^3
C-T: latent heat = 5.388e+06 J/m^3
C-T: least stiffness = 8.25e+06, 4.39e+07 J m/C^2
C-T: coefficient rounding bound = 0.007 K
T-O: T = 281.171 K = 8.021 deg C
T-O: T from hull = 281.172 K
T-O: |P| = 0.26571 -> 0.30775 C/m^2
T-O: jump of |P| = 0.04204 C/m^2 = 4.204 uC/cm^2
T-O: P_z = 0.26571 -> 0.21762 C/m^2
T-O: shortest vector jump = 0.22287 C/m^2
T-O: s = 0.070601 -> 0.094713 C^2/m^4
T-O: a = -4.4118e+07 J m/C^2
T-O: equal energy G = -2744891.15 J/m^3
T-O: latent heat = 2.796e+06 J/m^3
T-O: least stiffness = 2.27e+07, 5.07e+07 J m/C^2
T-O: coefficient rounding bound = 0.059 K
O-R: T = 202.181 K = -70.969 deg C
O-R: T from hull = 202.180 K
O-R: |P| = 0.34534 -> 0.36900 C/m^2
O-R: jump of |P| = 0.02367 C/m^2 = 2.367 uC/cm^2
O-R: P_z = 0.24419 -> 0.21304 C/m^2
O-R: shortest vector jump = 0.21755 C/m^2
O-R: s = 0.119259 -> 0.136164 C^2/m^4
O-R: a = -7.6694e+07 J m/C^2
O-R: equal energy G = -6257325.98 J/m^3
O-R: latent heat = 1.41e+06 J/m^3
O-R: least stiffness = 2.43e+07, 7.85e+07 J m/C^2
O-R: coefficient rounding bound = 0.093 K
finished without a failed check
```
